# Bloch–Bradbury electron attachment from three-body to saturated two-body behaviour: a program that tests the result

```python
# Bloch-Bradbury attachment: e + A <-> A-* (resonance), A-* + M -> A- + M.
# Result under test (atomic units, T = electron temperature as an energy):
#   k_att = K * G * s / (G + s),  K = g_ratio * (2 pi / T)^(3/2) * exp(-Er / T)
# G = autodetachment width, s = k_s * N = stabilization rate, Er = resonance
# energy, g_ratio = g_anion / (2 g_molecule), N = density of third bodies M.
# Low N: k_att = K k_s N (three-body). High N: k_att = K G (two-body).
import numpy as np
import mpmath as mp
from scipy import constants as C
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import lil_matrix
from scipy.sparse.linalg import expm_multiply

mp.mp.dps = 40
NODES, WEIGHTS = np.polynomial.legendre.leggauss(24)


def integrate_peak(func, centre, width, top):
    """Integral from 0 to top, panels refined towards a narrow peak."""
    offsets = 0.5 * width * 2.0 ** np.arange(40)
    edges = np.concatenate(([0, centre, top], centre - offsets,
                            centre + offsets))
    edges = np.unique(edges[(edges >= 0) & (edges <= top)])
    half = 0.5 * np.diff(edges)[:, None]
    x = 0.5 * (edges[1:] + edges[:-1])[:, None] + half * NODES
    return float(np.sum(half * WEIGHTS * func(x)))


def maxwell(E, T):
    """Energy distribution of a Maxwellian, normalized to one."""
    return 2 / np.sqrt(np.pi) * np.sqrt(E) * T ** -1.5 * np.exp(-E / T)


# --- 1. Schroedinger equation: lossy level in a discretized continuum -------
# H is complex symmetric, so <level|U|i> = <i|U|level>: one propagation gives
# the level population fed by every continuum state i.
spacing, half_band, time = 0.25, 150.0, 16.0   # revival time 2 pi/spacing = 25
band = np.arange(-half_band, half_band + spacing / 2, spacing)
coupling = np.sqrt(spacing / (2 * np.pi))      # makes the width G equal to 1
err_branch = err_shape = 0.0
for loss in (0.3, 1.0, 3.0):
    size = len(band) + 1
    H = lil_matrix((size, size), dtype=complex)
    H.setdiag(np.append(band, -0.5j * loss))
    H[-1, :-1] = coupling
    H[:-1, -1] = coupling
    start = np.zeros(size, dtype=complex)
    start[-1] = 1
    fed = np.abs(expm_multiply(-1j * time * H.tocsr(), start)[:-1]) ** 2
    err_branch = max(err_branch, abs(fed.sum() * (1 + loss) - 1))
    near = np.abs(band) < 3
    lorentz = coupling ** 2 / (band[near] ** 2 + (1 + loss) ** 2 / 4)
    err_shape = max(err_shape, np.max(np.abs(fed[near] / lorentz - 1)))
# the finite band cuts off Lorentzian wings of relative weight about 1 %
assert err_branch < 0.02 and err_shape < 0.03

# --- 2. Real scattering: d-wave square well with absorbing interior ---------
RADIUS = 3.0


def d_wave(x, u0, u1):
    """Riccati function of l = 2 and its derivative from l = 0 and l = 1."""
    u2 = 3 * u1 / x - u0
    return u2, u1 - 2 * u2 / x


def well_parts(E, depth, absorb):
    K = np.sqrt(2 * (E + depth + 1j * absorb))
    k = np.sqrt(2 * E + 0j)
    y, x = K * RADIUS, k * RADIUS
    u, du = d_wave(y, np.sin(y), np.sin(y) / y - np.cos(y))
    h, dh = d_wave(x, np.exp(1j * x), np.exp(1j * x) * (1 / x - 1j))
    return k, K * du / u, h, dh


def find_pole(guess, depth, absorb):
    def mismatch(E):
        k, slope, h, dh = well_parts(E, depth, absorb)
        return k * dh / h - slope
    E = complex(guess)
    for _ in range(40):
        deriv = (mismatch(E + 1e-7) - mismatch(E - 1e-7)) / 2e-7
        E -= mismatch(E) / deriv
    assert abs(mismatch(E)) < 1e-10
    return E


def well_rate(T, depth, absorb, centre, width):
    def integrand(E):
        k, slope, h, dh = well_parts(E, depth, absorb)
        S = ((k * np.conj(dh) - slope * np.conj(h))
             / (k * dh - slope * h))
        sigma = 5 * np.pi / (2 * E) * (1 - np.abs(S) ** 2)
        return sigma * np.sqrt(2 * E) * maxwell(E, T)
    return integrate_peak(integrand, centre, width, 40 * T)


threshold = brentq(lambda x: np.sin(x) / x - np.cos(x), 4, 4.7)
threshold_depth = (threshold / RADIUS) ** 2 / 2
T_well, err_well, poles = 0.002, 0.0, []
for shallower in (0.0033, 0.0050):
    depth = threshold_depth - shallower
    pole = find_pole(0.6 * shallower, depth, 0.0)
    G = -2 * pole.imag
    assert pole.real > 0 and G > 0
    poles.append((pole.real, G))
    K_well = 5 * (2 * np.pi / T_well) ** 1.5 * np.exp(-pole.real / T_well)
    for ratio in (0.02, 1.0, 5.0):
        absorb = ratio * G / 1.2
        total = -2 * find_pole(pole, depth, absorb).imag
        s = total - G
        rate = well_rate(T_well, depth, absorb, pole.real, total)
        err_well = max(err_well, abs(rate / (K_well * G * s / total) - 1))
# Lorentzian wings give a relative error of order (G + s)/T, up to about 3 %
assert err_well < 0.03
(e_a, g_a), (e_b, g_b) = poles
wigner_ratio = (g_b / g_a) / (e_b / e_a) ** 2.5
assert abs(wigner_ratio - 1) < 0.05

# --- 3. Equilibrium constant from an explicit sum over box states -----------
box, T_box = 400.0, 0.01
n = np.arange(-400, 401)
states = np.sum(np.exp(-(2 * np.pi * n / box) ** 2 / (2 * T_box))) ** 3
assert abs(box ** 3 / states / (2 * np.pi / T_box) ** 1.5 - 1) < 1e-8

# --- 4. Worked example: round model parameters, SI inside, eV for energies --
eV, cm3, angstrom = C.e, 1e-6, 1e-10
hbar_eV = C.hbar / eV
T_gas = 300.0
kT = C.k * T_gas / eV
Er, G_eV = 0.08, 5e-6
g_anion, g_molecule = 4, 3
g_ratio = g_anion / (2 * g_molecule)
k_s = 3e-10 * cm3
fraction = 0.01            # A molecules per carrier molecule M
k_elastic = 5e-9 * cm3     # elastic electron collisions with the carrier
mass_A = 30 * C.atomic_mass
affinity = 0.4             # binding of the stabilized anion, eV
E_second = 0.21            # next resonance, eV
detach = G_eV / hbar_eV


def density(torr):
    return torr * C.torr / (C.k * T_gas)


def equilibrium(kTe, E):
    wavelength = C.h / np.sqrt(2 * np.pi * C.m_e * kTe * eV)
    return g_ratio * wavelength ** 3 * np.exp(-E / kTe)


def k_att(N, kTe=kT, E=Er, release=detach):
    return equilibrium(kTe, E) * release * k_s * N / (release + k_s * N)


def slow_rate(captures, releases, stabilizations):
    """Electron loss rate: slowest eigenvalue of the full rate matrix."""
    size = len(captures) + 1
    A = mp.zeros(size)
    for i in range(1, size):
        cap, rel = mp.mpf(captures[i - 1]), mp.mpf(releases[i - 1])
        A[0, 0] += cap
        A[i, 0] = -cap
        A[0, i] = -rel
        A[i, i] = rel + mp.mpf(stabilizations[i - 1])
    values = mp.eig(A, left=False, right=False)
    return float(min(mp.re(v) for v in values))


def breit_wigner_rate(kTe, N):
    """Thermal average of the cross section with a d-wave width G(E)."""
    s = hbar_eV * k_s * N

    def integrand(E):
        G = G_eV * (E / Er) ** 2.5
        prob = G * s / ((E - Er) ** 2 + (G + s) ** 2 / 4)
        sigma = g_ratio * np.pi * C.hbar ** 2 / (2 * C.m_e * E * eV) * prob
        return sigma * np.sqrt(2 * E * eV / C.m_e) * maxwell(E, kTe)
    return integrate_peak(integrand, Er, G_eV + s, Er + 40 * kTe)


K_eq = equilibrium(kT, Er)
k_c = K_eq * detach
k_3 = K_eq * k_s
N_half = detach / k_s
P_half = N_half * C.k * T_gas / C.torr
N_atm = density(760)


def full_loss(N):
    return slow_rate([k_c * fraction * N], [detach], [k_s * N])


# kinetics: law, pressure order and leading quasi-steady correction
pressures = (0.01, 1.0, 100.0, 760.0, 7600.0)
orders = []
for P in pressures:
    N = density(P)
    assert abs(full_loss(N) / (k_att(N) * fraction * N) - 1) < 1e-3
    order = np.log(full_loss(1.01 * N) / full_loss(N / 1.01))
    order /= 2 * np.log(1.01)
    orders.append(order)
    assert abs(order - 1 - N_half / (N + N_half)) < 1e-3


def steady_error(N):
    return 1 - full_loss(N) / (k_att(N) * fraction * N)


steady_max = steady_error(N_half)
assert abs(steady_max / (fraction * k_c / (4 * k_s)) - 1) < 0.01
assert steady_error(N_half / 2) < steady_max > steady_error(2 * N_half)

# finite width, and the electron temperature of fastest capture
width_error = breit_wigner_rate(kT, N_atm) / k_att(N_atm) - 1
assert abs(width_error) < 0.01
best = minimize_scalar(lambda t: -breit_wigner_rate(t, N_atm),
                       bounds=(0.02, 0.15), method="bounded",
                       options={"xatol": 1e-7})
kT_best = best.x
assert abs(kT_best / (2 * Er / 3) - 1) < 0.01

# second resonance: contributions add
detach_2 = detach * (E_second / Er) ** 2.5


def second_share(N, kTe):
    return k_att(N, kTe, E_second, detach_2) / k_att(N, kTe)


k_c2 = equilibrium(kT, E_second) * detach_2
N_A = fraction * N_atm
both = slow_rate([k_c * N_A, k_c2 * N_A], [detach, detach_2],
                 [k_s * N_atm] * 2)
assert abs(both / (N_A * k_att(N_atm) * (1 + second_share(N_atm, kT)))
           - 1) < 1e-3

# third bodies that also detach: capture then grows by detailed balance
k_d = 0.1 * k_s
detach_change = []
for P in (760.0, 7600.0):
    N = density(P)
    release = detach + k_d * N
    loss = slow_rate([K_eq * release * fraction * N], [release], [k_s * N])
    law = K_eq * release * k_s * N / (release + k_s * N)
    assert abs(loss / (law * fraction * N) - 1) < 1e-3
    detach_change.append(law / k_att(N) - 1)

# Doppler spread of the resonance seen by electrons of fixed laboratory speed
doppler = np.sqrt(2 * Er * kT * C.m_e / mass_A)
rng = np.random.default_rng(1)
V = rng.normal(0, np.sqrt(C.k * T_gas / mass_A), (200000, 3))
V[:, 0] -= np.sqrt(2 * Er * eV / C.m_e)
relative_energy = 0.5 * C.m_e * np.sum(V ** 2, axis=1) / eV
assert abs(np.std(relative_energy) / doppler - 1) < 0.01
slice_loss = k_att(N_atm) * N_A / (np.sqrt(2 * np.pi) * doppler
                                   * maxwell(Er, kT))
# This ratio does not show that depletion is negligible: one elastic collision
# shifts the energy by only about 4e-4 eV, so refill is slow energy diffusion.
# With a 28 u carrier and elastic collisions alone, the loss rate at 760 Torr
# is about 0.38 of the Maxwellian one. The rates here therefore assume much
# faster energy exchange through inelastic collisions.
depletion = slice_loss / (k_elastic * N_atm)
blur = C.hbar * k_elastic * N_atm / (C.k * T_gas)
return_ratio = 1 / (equilibrium(kT, -affinity) * N_A)

# --- Output -----------------------------------------------------------------
print("TESTS (largest relative deviations)")
print(f"lossy level, summed population: {err_branch:.1e}")
print(f"lossy level, Lorentzian shape: {err_shape:.1e}")
print(f"absorbing d-wave well, thermal rate: {err_well:.1e}")
print(f"well width ratio / (energy ratio)^2.5: {wigner_ratio:.3f}")
print("INPUTS")
print(f"gas and electron temperature: {T_gas:.0f} K")
print(f"resonance energy: {Er:.2f} eV")
print(f"autodetachment width: {G_eV:.1e} eV")
print(f"degeneracies anion, molecule: {g_anion}, {g_molecule}")
print(f"stabilization coefficient: {k_s / cm3:.1e} cm3/s")
print(f"attaching fraction N_A/N: {fraction:.2f}")
print(f"elastic collision coefficient: {k_elastic / cm3:.1e} cm3/s")
print(f"mass of attaching molecule: {mass_A / C.atomic_mass:.0f} u")
print(f"electron affinity: {affinity:.2f} eV")
print(f"second resonance energy: {E_second:.2f} eV")
print("RESULTS")
print(f"thermal energy: {kT:.5f} eV")
lam = C.h / np.sqrt(2 * np.pi * C.m_e * C.k * T_gas)
print(f"electron thermal wavelength: {lam / angstrom:.2f} angstrom")
print(f"Boltzmann factor at resonance: {np.exp(-Er / kT):.4f}")
print(f"equilibrium constant K: {K_eq / angstrom ** 3:.1f} angstrom^3")
print(f"autodetachment rate: {detach:.3e} 1/s")
print(f"three-body coefficient: {k_3 / cm3 ** 2:.3e} cm6/s")
print(f"saturated two-body coefficient: {k_c / cm3:.3e} cm3/s")
print(f"crossover density: {N_half * cm3:.3e} 1/cm3")
print(f"crossover pressure: {P_half:.1f} Torr")
print("P (Torr) | k_att (cm3/s) | loss rate (1/s) | pressure order")
for P, order in zip(pressures, orders):
    N = density(P)
    print(f"{P:g} | {k_att(N) / cm3:.3e} | "
          f"{k_att(N) * fraction * N:.3e} | {order:.3f}")
print(f"thermal energy of fastest capture: {kT_best:.4f} eV")
print("NEGLECTED EFFECTS (760 Torr unless stated)")
print(f"finite d-wave width, relative change of rate: {width_error:.1e}")
print(f"quasi-steady error at crossover: {steady_max:.2e}")
print(f"Doppler spread (standard deviation): {doppler:.2e} eV")
print(f"resonant loss / elastic collision rate (refill is slower): {depletion:.2e}")
print(f"collisional energy blur / thermal energy: {blur:.2e}")
print(f"thermal detachment / attachment rate: {return_ratio:.1e}")
for label, N in (("low-pressure limit", density(1e-6)),
                 ("760 Torr", N_atm), ("high-pressure limit", density(1e9))):
    print(f"second/first resonance, {label}: {second_share(N, kT):.4f}")
print("second/first resonance at fastest capture: "
      f"{second_share(N_atm, kT_best):.3f}")
print(f"assumed detaching/stabilizing coefficient: {k_d / k_s:.2f}")
print(f"its relative change of rate at 760 Torr: {detach_change[0]:.3f}")
print(f"its relative change of rate at 7600 Torr: {detach_change[1]:.3f}")
print("finished without a failed check")
```

It prints:

```
TESTS (largest relative deviations)
lossy level, summed population: 6.4e-03
lossy level, Lorentzian shape: 4.0e-03
absorbing d-wave well, thermal rate: 7.9e-03
well width ratio / (energy ratio)^2.5: 0.990
INPUTS
gas and electron temperature: 300 K
resonance energy: 0.08 eV
autodetachment width: 5.0e-06 eV
degeneracies anion, molecule: 4, 3
stabilization coefficient: 3.0e-10 cm3/s
attaching fraction N_A/N: 0.01
elastic collision coefficient: 5.0e-09 cm3/s
mass of attaching molecule: 30 u
electron affinity: 0.40 eV
second resonance energy: 0.21 eV
RESULTS
thermal energy: 0.02585 eV
electron thermal wavelength: 43.03 angstrom
Boltzmann factor at resonance: 0.0453
equilibrium constant K: 2406.7 angstrom^3
autodetachment rate: 7.596e+09 1/s
three-body coefficient: 7.220e-31 cm6/s
saturated two-body coefficient: 1.828e-11 cm3/s
crossover density: 2.532e+19 1/cm3
crossover pressure: 786.7 Torr
P (Torr) | k_att (cm3/s) | loss rate (1/s) | pressure order
0.01 | 2.324e-16 | 7.481e-04 | 2.000
1 | 2.321e-14 | 7.471e+00 | 1.999
100 | 2.062e-12 | 6.637e+04 | 1.887
760 | 8.984e-12 | 2.198e+06 | 1.509
7600 | 1.657e-11 | 4.053e+07 | 1.094
thermal energy of fastest capture: 0.0533 eV
NEGLECTED EFFECTS (760 Torr unless stated)
finite d-wave width, relative change of rate: -8.1e-05
quasi-steady error at crossover: 1.52e-04
Doppler spread (standard deviation): 2.75e-04 eV
resonant loss / elastic collision rate (refill is slower): 7.49e-03
collisional energy blur / thermal energy: 3.11e-03
thermal detachment / attachment rate: 1.5e-05
second/first resonance, low-pressure limit: 0.0065
second/first resonance, 760 Torr: 0.0118
second/first resonance, high-pressure limit: 0.0731
second/first resonance at fastest capture: 0.158
assumed detaching/stabilizing coefficient: 0.10
its relative change of rate at 760 Torr: 0.045
its relative change of rate at 7600 Torr: 0.803
finished without a failed check
```
